Why Hot Tests Can Overestimate Life When Two Failure Mechanisms Compete

Q: I stress silicon dioxide gate oxides at 200, 225 and 250 °C. The logarithm of the life is a straight line against 1/T, so I extend the line to 85 °C. A colleague says that a second failure mechanism could make my answer far too long. How can that be, if my data show one activation energy?

A: Start with what "compete" means. Each device is exposed to both mechanisms, and the first to strike kills it. Suppose that they act independently and that each has a constant failure rate at a given temperature and oxide field:

k₁ = A₁ exp(−E₁x),  k₂ = A₂ exp(−E₂x),  x = 1/(k_B T).

Here k_B is Boltzmann's constant, T the absolute temperature, and E₁ > E₂ > 0. The prefactors A₁ and A₂ do not depend on temperature, and the field is held fixed. Cooling means increasing x.

A device survives to time t only if it survives both mechanisms. Independent probabilities multiply:

S(t) = exp(−k₁t) exp(−k₂t) = exp[−(k₁ + k₂)t].

The rates add. Define the life t as the time by which a chosen fraction F has failed. Then S = 1 − F, and

t = H_F/k,  k = k₁ + k₂,  H_F = −ln(1 − F).

The slope of your plot is the apparent activation energy, E_app = d ln t/dx. Since H_F is constant, this is −d ln k/dx. Each rate obeys dkᵢ/dx = −Eᵢkᵢ, so

E_app = −(1/k) dk/dx = (k₁E₁ + k₂E₂)/k = w₁E₁ + w₂E₂,  wᵢ = kᵢ/k.

Your slope is an average of the two energies, weighted by the shares of the failure rate. If mechanism 1 causes nearly all failures in the oven, you measure nearly E₁, and mechanism 2 is hardly visible.

Q: Then why does the average not stay where it is when I cool the device?

A: Because cooling slows the high-energy mechanism more. To see the shares move, take the logarithm of w₁ = k₁/k and differentiate:

d ln w₁/dx = −E₁ + E_app.

Since w₁ + w₂ = 1, E_app − E₁ = w₂E₂ − (1 − w₁)E₁ = −w₂(E₁ − E₂). Therefore

dw₁/dx = −w₁w₂(E₁ − E₂),  dw₂/dx = +w₁w₂(E₁ − E₂).

The second follows because the shares sum to one. Insert both into the derivative of the average:

dE_app/dx = E₁ dw₁/dx + E₂ dw₂/dx = −w₁w₂(E₁ − E₂)².

This is negative whenever both mechanisms are active and their energies differ. The energies themselves have not changed; the weights have. Far enough into the cold E_app tends to E₂, as long as the two Arrhenius laws hold. Heating raises it, but x cannot fall below zero, where kᵢ = Aᵢ. The hot limit is therefore (A₁E₁ + A₂E₂)/(A₁ + A₂). For clearly different energies it is close to E₁ only if A₁ ≫ A₂, which is the case whenever mechanism 1 already dominates in the oven.

Q: How large is the error if I extend the tangent from one test temperature?

A: Let the test be at x₀ and the use temperature at x₀ + Δx. With shares and E_app taken at x₀, the tangent predicts t_line = t(x₀) exp(E_app Δx). The true life in this model is t(x₀) k(x₀)/k(x₀ + Δx), and

k(x₀ + Δx)/k(x₀) = Σ wᵢ exp(−EᵢΔx).

Dividing the predicted life by the true one gives

t_line/t = Σ wᵢ exp[(E_app − Eᵢ)Δx].

Now use eᵘ ≥ 1 + u, with equality at u = 0 alone. The sum is at least

Σ wᵢ[1 + (E_app − Eᵢ)Δx] = 1 + (E_app − E_app)Δx = 1.

So the tangent cannot underestimate life, and it is correct only if the active energies are equal. The formula also shows how a small share does damage: its weight is multiplied by an exponential of the energy difference times the distance extrapolated.

Q: Oxide wear-out does not have a constant failure rate. My Weibull plots are steep for intrinsic breakdown and shallow for defects. Does the argument survive?

A: It does, if "rate" means the failure rate at the age considered. Let τᵢ be the time at which mechanism i, acting alone, would fail the fraction F. Let its Weibull shape bᵢ be independent of temperature, and let

ln τᵢ = constant + Eᵢx.

The cumulative hazard Hᵢ is defined by Sᵢ = exp(−Hᵢ). For a Weibull law it is proportional to t to the power bᵢ, and it must equal H_F at t = τᵢ. Hence Hᵢ = H_F(t/τᵢ)^bᵢ. Multiplying survival probabilities adds the hazards, so at the life t

X₁ + X₂ = 1,  Xᵢ = (t/τᵢ)^bᵢ.

For b₁ = b₂ = 1 this is 1/t = 1/τ₁ + 1/τ₂, the earlier case.

Write y = ln t, so that Xᵢ = exp[bᵢ(y − ln τᵢ)], and let a prime denote d/dx. Then Xᵢ′ = bᵢXᵢ(y′ − Eᵢ). The sum of the Xᵢ is constant, so

Σ bᵢXᵢ(y′ − Eᵢ) = 0,

E_app = y′ = Σ wᵢEᵢ,  wᵢ = bᵢXᵢ/Σⱼ bⱼXⱼ.

The failure rate of mechanism i at age t is dHᵢ/dt = H_F bᵢXᵢ/t. The factor H_F/t is common to all mechanisms, so wᵢ is again a share of the failure rate.

Differentiate the sum once more. The factor Xᵢ gives bᵢXᵢ(y′ − Eᵢ), and the bracket gives y″:

Σ bᵢ²Xᵢ(y′ − Eᵢ)² + y″ Σ bᵢXᵢ = 0,

dE_app/dx = y″ = −Σ bᵢ²Xᵢ(Eᵢ − E_app)²/Σ bᵢXᵢ.

Every term in both sums is positive or zero. The apparent energy therefore falls on cooling for any positive shapes and any number of mechanisms, unless all energies are equal.

As a test of the weights, first failures were simulated for four million devices at 150 °C, with the parameters given below. By the calculated 1% life, 1.005% had failed. Among failures within 10% of that life, defects caused a share of 0.441; the formula gives 0.444.

Q: I fit a line through three temperatures. I do not draw a tangent. Could the fit correct the error?

A: Not if it is a least-squares line through lives taken at one failed fraction. Let r(x) = y(x) − L(x) be the true log life minus the fitted line. Take noise-free lives at three or more distinct temperatures, fitted with positive weights pⱼ. Least squares requires

Σ pⱼrⱼ = 0,  Σ pⱼxⱼrⱼ = 0.

Since y″ < 0, r is strictly concave and has at most two zeros. The residuals therefore cannot all vanish, and the first condition demands both signs. Suppose that the sign changed just once along the data, at x = c. Then all the products (xⱼ − c)rⱼ would have one sign or vanish, and Σ pⱼ(xⱼ − c)rⱼ could not be zero, against the two conditions. So there are two changes. A concave function can make them only in the order −, +, −, and both zeros lie inside the test range. Beyond that range r is negative, so the line lies above the true log life. With two temperatures the line is a chord, and concavity gives the same result. The proof does not cover a single Weibull–Arrhenius law fitted to all failure times, out to larger failed fractions. Such a fit mixes different fractions, and for some parameters its 1% life falls a few per cent short. For the example below it still overestimates, by a factor of about 22.

This was tested on 300 random sets of two to four mechanisms, with energies from 0.2 to 1.2 eV and shapes from 0.5 to 6. Lines were fitted with random positive weights to noise-free lives at 150 °C or above and extended to between 25 and 125 °C. None underestimated the life.

Q: Please put in numbers for an oxide like mine.

A: Take 7 nm of SiO₂ at 6 MV/cm, and define life by 1% failed. Intrinsic wear-out has 0.9 eV, shape 5, and a life alone of 100 h at 250 °C. Defect-related breakdown has 0.3 eV, shape 0.7, and a life alone of 2000 h at 250 °C. These are rough values for the regime, not a fit to a particular process.

At 200 °C the lives alone are 825 h and 4041 h. The combined life is 765 h, because

(765/825)⁵ + (765/4041)^0.7 ≈ 0.69 + 0.31 = 1.

The failure-rate weights are proportional to 5 × 0.688 = 3.44 and 0.7 × 0.312 = 0.218. The defect share is 0.218/3.66 = 0.060, and

E_app = 0.9 − 0.060 × 0.6 = 0.864 eV.

The same calculation at other temperatures gives:

250 °C: life 97.5 h, defect share 0.019, E_app 0.889 eV
225 °C: life 261 h, defect share 0.032, E_app 0.881 eV
150 °C: life 7650 h, defect share 0.444, E_app 0.634 eV
85 °C: life 42,900 h, defect share 1.000, E_app 0.300 eV

The shares are equal at 148 °C, between your tests and the use temperature. From 250 to 85 °C the intrinsic life alone grows from 100 to 987,000 h, a factor of 9870. The defect life alone grows from 2000 to 42,900 h, a factor of 21. That difference is the physical origin of the error.

The line through your three test lives has a slope of 0.879 eV. It passes through the mean point of the data, x = 23.334 eV⁻¹ and ln(t/h) = 5.595. At 85 °C, x = 32.401 eV⁻¹, so

ln(t_line/h) = 5.595 + 0.879 × 9.067 ≈ 13.565.

This is 778,000 h, or 89 years. The model life is 42,900 h, or 4.9 years. The line is too long by a factor of 18.

Q: How much of that factor comes from the different Weibull shapes?

A: Keep the same lives alone and set both shapes to 1. The fitted line then has 0.841 eV and overestimates by a factor of 12.6, so the effect does not depend on the shapes being different. The tangent at 225 °C shows the mechanism in two terms. There w₂ = 0.089, E_app = 0.847 eV and Δx = 9.106 eV⁻¹:

0.911 exp(−0.053 × 9.106) + 0.089 exp(0.547 × 9.106) ≈ 0.6 + 13.0.

The sum is 13.5 before rounding. Nearly all of it comes from the mechanism that supplied 9% of the failure rate in the test.

Q: Surely I would notice the curvature in my plot?

A: Not here. The largest misfit between the line and the three noise-free lives is 0.45%. Compare that with the sampling error. With 2000 devices at each temperature, the 1% life rests on m = 20 failures. The cumulative hazard then has a relative error of about 1/√m. Since dH/d ln t = H_F Σ bᵢXᵢ, the relative error of the life is about

1/(√m Σ bᵢXᵢ).

This is 5.0% at 250 °C and 6.1% at 200 °C, more than ten times the misfit. A good straight line is what this model predicts even though its extrapolation is wrong.

Nor does the scatter explain the long life. In 1000 simulated campaigns of this size, the one-sigma factor on the extrapolated life was 1.37, and 100.0% of the campaigns overestimated it. More devices would narrow the scatter around the wrong value.

Q: What should I look for, then?

A: Look at which mechanism killed each device, especially the early ones. The share w₂ describes failures at the age t. The fraction of all failures up to t that defects have caused is different: for small F it is close to X₂, because few devices have yet been removed by either mechanism. X₂ is 0.121, 0.190 and 0.312 at 250, 225 and 200 °C. Of 20 failures at each temperature, you expect on average about 2.4, 3.8 and 6.2 from defects. The shallow early tail of the Weibull plot carries the warning that the 1% lives conceal.

The warning is not yet a measurement of the defect energy. With the shape known, m defect failures fix ln τ₂ to roughly 1/(b₂√m). That is about 0.9 at 250 °C and 0.6 at 200 °C. Dividing the combined error, 1.1, by the separation of 2.34 eV⁻¹ gives an uncertainty near 0.5 eV, larger than the energy sought. You need many more defect failures, for instance from more devices, or a wider temperature range. Each mechanism can then be extrapolated with its own energy and the hazards added at 85 °C.

A colder test helps, at a price. At 150 °C the 1% life is 7650 h, about ten and a half months. Your line predicts about 9800 h there, 28% too much. But Σ bᵢXᵢ has dropped to 1.34, so 20 failures leave a sampling error of about 17% by the formula above. The line's own prediction at 150 °C is uncertain by about 15%, and the discrepancy is not decisive. At 125 °C defects supply 98% of the failure rate, but the life is 16,100 h, almost two years.

Q: Does having two activation energies always lead to an overestimate?

A: No. The way in which the processes combine matters. Suppose that failure needs two steps in sequence, with definite durations τ₁ and τ₂. Now times add, t = τ₁ + τ₂, and dτᵢ/dx = Eᵢτᵢ. With vᵢ = τᵢ/t,

E_app = v₁E₁ + v₂E₂,  d ln vᵢ/dx = Eᵢ − E_app.

Hence dE_app/dx = Σ Eᵢvᵢ(Eᵢ − E_app) = Σ vᵢEᵢ² − E_app². This is the variance of the energies, v₁v₂(E₁ − E₂)², and it is positive. The slow step controls the duration, and on cooling the high-energy step becomes the slow one. If the durations equal the lives alone in our example, E_app rises from 0.329 eV at 250 °C to 0.875 eV at 85 °C. The fitted line gives 0.079 of the true life, an underestimate by a factor of about 13.

Q: And if only a few of my devices contain defects?

A: Then the competition exists only in those devices, and the result can fail. Let a fraction p be defective, with the same early failure rate for the whole population as before. The defect hazard becomes

H₂ = −ln{1 − p[1 − exp(−H_F X₂/p)]}.

For X₂ ≪ p/H_F the inner exponential is 1 − H_F X₂/p, so H₂ ≈ H_F X₂, as required. For p = 0.5% this scale is about 0.5, and at the test lives H₂ is already 11–26% below H_F X₂. For large X₂ it saturates at −ln(1 − p): all defective devices have failed.

With p = 0.5%, defects alone can never produce the 1% of failures that defines life. On cooling they are exhausted, and intrinsic wear-out must supply the rest. E_app is 0.878 eV at 175 °C but returns to 0.900 eV at 85 °C. The line then gives 0.98 of the model life, and the large overestimate is gone. For a specification much stricter than 0.5% failed, the defective devices still set the life. You must therefore compare p with the failed fraction that you allow.

Q: How closely does the example represent a real oxide?

A: A wear-out energy of several tenths of an eV to about 1 eV and a steeper Weibull slope for wear-out are reasonable for oxides of this thickness. A single, much smaller energy for defects is an assumption. It makes the defect process physically distinct: the prefactors τᵢ exp(−Eᵢx) are 2 × 10⁻⁷ h and 2.6 h, about 10⁷ apart. Suppose instead that defects are locally thinned spots with the intrinsic prefactor, as in a thermochemical picture. A 0.3 eV spot then fails in about 0.6 s at 250 °C, and spots that fail near the 1% life have close to 0.9 eV. With the same distributions at 250 °C the line gives 1.00 of the model life, and the overestimate is gone. The particular lives depend strongly on process, area and field. The model takes each mechanism as exactly Arrhenius, so it shows what a second mechanism can do, not that curvature in real data must come from one. A fragile assumption is that every device carries the defect mechanism; as just shown, that can move the factor from 18 to about 1. The factor is largest when the crossover lies near or a little below the coldest test temperature. It fades as the crossover moves toward the use temperature or toward the hot end of the tests. Where the crossover lies depends on the failed fraction chosen. With the same two Weibull laws the factor is 4.3 for life at 0.1% failed (crossover at 235 °C), 28 at 0.2% (205 °C), 38 at 0.3% (189 °C), 3.0 at 5% (102 °C) and 1.03 at 63% (41 °C). With the crossover inside the test range the misfit of the line grows to 5–10%. Area acts in the same way, since τᵢ scales as area to the power −1/bᵢ: a tenth of the area gives 1.5 and ten times the area gives 4.4. The energy difference matters too. With the 250 °C lives held fixed, a defect energy of 0.2 eV gives an overestimate of 47, and 0.4 eV gives 6.9; moving the intrinsic energy to 1.0 or 0.8 eV gives the same two factors.

Field is another concern. At fixed gate voltage, a rough drift of 1 mV/K in the voltage across the oxide shifts the field by 0.24 MV/cm between 250 and 85 °C. With a field acceleration of 2.5 per MV/cm in ln t, life changes by a factor of 1.8. This is the size of the shift, not of the extrapolation error. The fitted slope absorbs the drift across the test range. Because the drift is linear in T while the line is linear in 1/T, the line carries a factor of about 2.2 to 85 °C, somewhat more than the true 1.8. The error that remains is a factor of about 1.2, in a direction set by the sign of the drift, if the acceleration is the same for both mechanisms and at all temperatures. If instead it varies as 1/T, as in the thermochemical model, the drift term goes as (T − T₀)/T, which is linear in 1/T, and the line absorbs it completely. An oven 2 K hotter than its 250 °C reading lengthens the line's prediction by a factor of 1.30. A T² prefactor in a single rate causes an overestimate of 1.13. The zero-temperature Fowler–Nordheim formula gives a tunnelling power of about 6 × 10⁻¹⁰ W/cm². Thermally excited electrons raise this to roughly 3 × 10⁻⁹ W/cm² at 250 °C, which is still negligible.

Independence matters less here. Whatever the correlation, the failed fraction lies between the larger of the two separate fractions and their sum. At 150 °C this confines the life to 7644–9639 h; at 85 °C both limits are 42,902 h, to the nearest hour. Under full positive dependence the shorter life alone decides. The tests then see pure wear-out, and the overestimate rises to 987,000/42,900 = 23.

What the model cannot tell you is whether a third, low-energy mechanism waits below your coldest test. If its share there is small enough, your data do not fix its energy. They give only a floor, because cooling cannot shorten a life when E ≥ 0. If none of 2000 devices fails by it within 765 h at 200 °C, its hazard is below 3/2000 at 95% confidence. For a constant rate its life alone then exceeds 765 × 0.01005/0.0015 ≈ 5100 h, far below the 42,900 h found above. The floor depends on the unknown shape: it is about 1100 h for shape 5 and 11,600 h for shape 0.7.

Computed results

```
Oxide 7 nm, field 6 MV/cm, oxide voltage 4.2 V
Failed fraction defining life: 1 %
Intrinsic: E 0.9 eV, shape 5.0, life alone at 250 C 100 h
Defect: E 0.3 eV, shape 0.7, life alone at 250 C 2000 h
T(C) 1/kT(1/eV) intrinsic(h) defect(h) life(h) X1 X2 defect share E_app(eV)
250 22.182 100 2000 97.46 0.879 0.121 0.019 0.889
225 23.295 272.3 2793 261.1 0.81 0.19 0.032 0.881
200 24.526 824.6 4041 765.1 0.688 0.312 0.060 0.864
150 27.424 1.119e+04 9639 7651 0.149 0.851 0.444 0.634
125 29.146 5.273e+04 1.616e+04 1.61e+04 0.00265 0.997 0.981 0.311
85 32.401 9.871e+05 4.29e+04 4.29e+04 1.55e-07 1 1.000 0.300
Equal failure-rate shares at 147.9 C
Fitted energy, tests at 200, 225, 250 C: 0.879 eV
Line's life at 85 C: 7.78e+05 h = 88.7 years
Model life at 85 C: 4.29e+04 h = 4.89 years
Overestimate factor: 18.1
Tangent at 225 C, overestimate factor: 18.5
Largest misfit of line to test lives: 0.45 %
Constant rates (both shapes 1), same lives alone:
  250 C: life 95.24 h, defect share 0.048, E_app 0.871 eV
  225 C: life 248.1 h, defect share 0.089, E_app 0.847 eV
  200 C: life 684.8 h, defect share 0.169, E_app 0.798 eV
  85 C: life 4.112e+04 h, defect share 0.958, E_app 0.325 eV
  fitted energy 0.841 eV, fitted-line overestimate 12.6
  tangent at 225 C, overestimate factor 13.5
Simulated failed fraction at 150 C life: 1.005 %
Simulated defect share near that life: 0.441
Random mechanism sets tested: 300, underestimates: 0
Equal energies (0.9 eV), line/model life: 1.0000
Sequential steps: line/model life 0.0791, E_app 0.329 eV at 250 C, 0.875 eV at 85 C
Campaigns: 1000, devices per temperature: 2000
Sampling error of test life: 5.0 to 6.1 %
One-sigma factor on extrapolated life: 1.37
Campaigns that overestimate life: 100.0 %
Neglected effects:
  defect energy 0.2 eV: life at 85 C 1.54e+04 h, overestimate 47.1
  defect energy 0.4 eV: life at 85 C 1.19e+05 h, overestimate 6.9
  250 C oven 2 K too hot: line's life times 1.30
  rate prefactor T^2, one mechanism: overestimate 1.13
  voltage drift 1 mV/K: field shift 0.24 MV/cm, life factor 1.80
    with field acceleration 2.5 per MV/cm (natural log)
  tunnel current 1.4e-10 A/cm2, heating 5.8e-10 W/cm2
    with barrier 3.1 eV, mass 0.42 electron masses
  any dependence: life at 150 C 7644 to 9639 h
  any dependence: life at 85 C 42902 to 42902 h
  full positive dependence: overestimate 23.0
  defects in 0.5 % of devices only: line/model life 0.98
    E_app 0.878 eV at 175 C, 0.900 eV at 85 C
```
